\section*{Strain Sharing in a Released Si/SiGe/Si Membrane}

\section*{Problem}

A thin silicon layer is held rigidly on a thick substrate and has its natural, unstrained lattice spacing. A layer of SiGe is grown on it, followed by a second silicon layer. The three layers, from bottom to top, are 20, 40 and 20 nm thick. The natural lattice spacing of the SiGe exceeds that of silicon by the misfit
\begin{equation}
f=\frac{a_{\rm SiGe}-a_{\rm Si}}{a_{\rm Si}}=0.01 .
\end{equation}
All layers are crystalline with (001) faces, and the atomic planes continue across both interfaces without dislocations. The stack is then detached from the substrate and floats free.

\begin{enumerate}
\item[(a)] Relate the in-plane stress in a layer to its in-plane strain when its faces are free.
\item[(b)] Find the strain in silicon and in SiGe before and after release, first for general and then for equal elastic moduli.
\item[(c)] Show that the released membrane is flat. What changes if the silicon is divided into 10 nm below and 30 nm above?
\item[(d)] For equal moduli, find the elastic energy stored before and after release.
\item[(e)] Take a common biaxial modulus of 180 GPa, a rough value, and evaluate the stresses, forces and energies. Estimate the main effects left out.
\end{enumerate}

\section*{Solution}

\subsection*{Conventions}

Tensile strain and stress are positive. The strain of each layer is measured from that layer's own natural lattice. Thus zero strain means zero stress in either material, although the two then have different lattice spacings. The strains are of order one percent, so we use linear elasticity and keep terms of first order in $f$. The in-plane strain is taken to be the same in the two directions $x$ and $y$, as the square symmetry of the (001) plane suggests. The results hold away from the edges of the membrane.

\subsection*{(a) Stress in a layer with free faces}

Let the in-plane strains be $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon$. For a cubic crystal with its axes along $x,y,z$, the normal stress is
\begin{equation}
\sigma_{zz}=C_{11}\varepsilon_{zz}+C_{12}(\varepsilon_{xx}+\varepsilon_{yy})
=C_{11}\varepsilon_{zz}+2C_{12}\varepsilon .
\end{equation}
Nothing presses on the top face, and in a flat stack equilibrium carries $\sigma_{zz}=0$ down through every layer. Hence
\begin{equation}
\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\,\varepsilon .
\end{equation}
A layer stretched in its plane becomes thinner. Inserting this in the in-plane stress gives
\begin{align}
\sigma_{xx}&=C_{11}\varepsilon+C_{12}\varepsilon+C_{12}\varepsilon_{zz}\nonumber\\
&=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)\varepsilon\equiv M\varepsilon .
\end{align}
The constant $M$ is the biaxial modulus. By symmetry $\sigma_{yy}=M\varepsilon$ as well. The elastic energy per volume is half the sum of stress times strain. The $z$ term vanishes, so
\begin{equation}
u=\tfrac12(\sigma_{xx}\varepsilon+\sigma_{yy}\varepsilon)=M\varepsilon^2 .
\end{equation}
There is no factor $\tfrac12$ in the result because two directions contribute equally.

\subsection*{(b) Strains before and after release}

\paragraph{Coherence.} Since the atomic planes continue across the interfaces, all layers share one in-plane lattice spacing $a_\parallel$. Written from each material's own lattice, it is
\begin{equation}
a_\parallel=a_{\rm Si}(1+\varepsilon_{\rm Si})
=a_{\rm Si}(1+f)(1+\varepsilon_{\rm SiGe}) .
\end{equation}
Dividing by $a_{\rm Si}$ and multiplying out,
\begin{equation}
\varepsilon_{\rm Si}=f+\varepsilon_{\rm SiGe}+f\varepsilon_{\rm SiGe}.
\end{equation}
The last term is a product of two small quantities. To first order, therefore,
\begin{equation}
\varepsilon_{\rm Si}-\varepsilon_{\rm SiGe}=f .
\label{eq:coh}
\end{equation}
This difference is fixed as long as no dislocations form. Release can shift both strains together but cannot change their difference.

\paragraph{Before release.} The substrate keeps the silicon at its natural spacing, so $\varepsilon_{\rm Si}=0$. Equation \eqref{eq:coh} then gives $\varepsilon_{\rm SiGe}=-f=-1\%$. The SiGe is compressed, and the substrate supplies the force that holds it so.

\paragraph{After release.} Cut the free membrane by an imaginary vertical plane. No outside force acts on either part, so the total force across the cut is zero. Let $T$ be the total silicon thickness and $t$ the SiGe thickness. Per unit width of the cut,
\begin{equation}
M_{\rm Si}T\varepsilon_{\rm Si}+M_{\rm SiGe}t\,\varepsilon_{\rm SiGe}=0 .
\label{eq:force}
\end{equation}
Substitute $\varepsilon_{\rm SiGe}=\varepsilon_{\rm Si}-f$:
\begin{equation}
(M_{\rm Si}T+M_{\rm SiGe}t)\,\varepsilon_{\rm Si}=M_{\rm SiGe}t f ,
\end{equation}
and so
\begin{equation}
\varepsilon_{\rm Si}=f\,\frac{M_{\rm SiGe}t}{M_{\rm Si}T+M_{\rm SiGe}t},
\qquad
\varepsilon_{\rm SiGe}=-f\,\frac{M_{\rm Si}T}{M_{\rm Si}T+M_{\rm SiGe}t}.
\label{eq:general}
\end{equation}
For equal moduli $M$ cancels. With $h=T+t$,
\begin{equation}
\varepsilon_{\rm Si}=f\,\frac{t}{h},\qquad \varepsilon_{\rm SiGe}=-f\,\frac{T}{h}.
\label{eq:equal}
\end{equation}
Here $T=20+20=40$ nm, because both silicon layers pull on the SiGe, and $t=40$ nm. Hence
\begin{equation}
\varepsilon_{\rm Si}=1\%\times\frac{40}{80}=+0.5\%,\qquad
\varepsilon_{\rm SiGe}=0.5\%-1\%=-0.5\% .
\end{equation}
The silicon is in tension and the SiGe in compression. On release the SiGe expands and drags the silicon with it until the two forces balance.

\paragraph{Limits.} If the SiGe is much thinner than the silicon, $t\ll T$, the silicon hardly stretches and the SiGe keeps almost its full compression. If the silicon is much thinner, $T\ll t$, the SiGe relaxes and the silicon strain approaches $f$. The first limit also justifies the starting state. For a 500 $\mu$m substrate of the same modulus, kept flat, \eqref{eq:equal} gives a silicon strain of only $0.00008\%$.

\subsection*{(c) Flatness and the role of symmetry}

Force balance alone does not exclude bending. Take equal moduli, and let $z$ be the height above the mid-plane of the membrane. Measured from the natural silicon lattice, a gently bent plate has the in-plane strain
\begin{equation}
e(z)=e_0+\kappa z ,
\end{equation}
where $\kappa$ is the curvature, taken equal in both directions. For $\kappa>0$ the top face is stretched more than the bottom one. The stress is $Me$ in silicon and $M(e-f)$ in SiGe.

The total force must vanish. The term $\kappa z$ integrates to zero over the symmetric range $-h/2<z<h/2$, so
\begin{equation}
e_0h-ft=0\quad\Rightarrow\quad e_0=f\frac{t}{h}.
\end{equation}
The total moment, the integral of stress times $z$, must vanish too. Now the $e_0$ term integrates to zero, and
\begin{equation}
\kappa\int_{-h/2}^{h/2}z^2\,dz-f\int_{\rm SiGe}z\,dz=0 .
\end{equation}
The first integral is $h^3/12$. The second is $t z_c$, where $z_c$ is the height of the centre of the SiGe layer. Therefore
\begin{equation}
\kappa=\frac{12 f t z_c}{h^3}.
\label{eq:kappa}
\end{equation}
In the 20/40/20 nm stack the SiGe is centred, $z_c=0$, and the membrane is flat. The strain is then uniform within each material, as assumed in part (b).

For the 10/40/30 nm stack the SiGe reaches from 10 to 50 nm above the bottom face. Its centre is at 30 nm, while the mid-plane is at 40 nm, so $z_c=-10$ nm. The mean of $e(z)$ over the whole membrane, $e_0$, is still $0.5\%$, but
\begin{equation}
\kappa=\frac{12\times0.01\times40\times(-10)}{80^3}\ {\rm nm}^{-1}
=-9.4\times10^{-5}\ {\rm nm}^{-1},
\end{equation}
a bend radius of 10.7 $\mu$m. The outer faces, both of silicon, have strains $e_0\pm\kappa h/2$: $+0.125\%$ at the top and $+0.875\%$ at the bottom. The silicon alone now averages only $0.41\%$, because its material lies on average 10 nm above the mid-plane, where $\kappa z=-0.09\%$. Symmetry thus does not set $e_0$; it makes the silicon strain uniform and equal to $e_0$. Equation \eqref{eq:kappa} assumes that the deflection stays small compared with the thickness. A wide sheet with so small a bend radius violates this, and its final shape needs a separate calculation.

\paragraph{A test without the plate assumptions.} The derivation took the strain to be linear in $z$ and ignored the edges. Both points can be examined with a two-dimensional strip made of square cells, 5 nm wide, with elastic springs along their sides and diagonals. The SiGe cells are given a natural size larger by $1\%$, and every node moves until the forces balance. For a strip 800 nm long with 20/40/20 nm layers, the strain at the centre is $0.50000\%$, and the curvature there is negligible. In a 15/50/15 nm strip with SiGe half as stiff as silicon, the network and \eqref{eq:general} both give $0.4545\%$. For the 10/40/30 nm strip, the network curvature is $0.5\%$ smaller in magnitude than \eqref{eq:kappa}, a difference that comes from the finite size of the cells.

The network also shows how far the edges matter. In the symmetric strip, the strain at the top face stays within $1\%$ of its central value from 80 nm inward, a distance equal to the thickness. The springs represent a material that is equally stiff in all directions. Silicon is not, and with its cubic elastic constants the same $1\%$ criterion gives about 120 nm, one and a half times the thickness. The value is a guide for a long strip with two free edges, not a calculation for a membrane corner.

\subsection*{(d) Stored energy}

Before release only the SiGe is strained, by $-f$. The energy per area is the energy density times the thickness:
\begin{equation}
E_{\rm before}=Mtf^2 .
\end{equation}
After release both materials contribute. Using \eqref{eq:equal},
\begin{align}
E_{\rm after}&=MT\left(\frac{ft}{h}\right)^2+Mt\left(\frac{fT}{h}\right)^2\nonumber\\
&=Mf^2\,\frac{tT(t+T)}{h^2}=Mf^2\,\frac{tT}{h},
\end{align}
where the last step uses $t+T=h$. The ratio is
\begin{equation}
\frac{E_{\rm after}}{E_{\rm before}}=\frac{T}{h}=\frac12 .
\end{equation}
Half of the energy leaves the membrane, as work on its surroundings or as heat. The rest cannot be released by a uniform expansion. To see this, let the silicon strain $\varepsilon$ vary freely in
\begin{equation}
E(\varepsilon)=M\left[T\varepsilon^2+t(\varepsilon-f)^2\right].
\end{equation}
Its derivative is $2M[T\varepsilon+t(\varepsilon-f)]$. Setting this to zero reproduces the force balance \eqref{eq:force}, and the second derivative $2M(T+t)$ is positive. The released state is the minimum of the energy at fixed misfit.

\subsection*{(e) Numbers and neglected effects}

With $M=180$ GPa, the SiGe stress before release is $-180\times0.01=-1.8$ GPa. After release the stresses are
\begin{equation}
\sigma_{\rm Si}=180\times0.005=+0.9\ {\rm GPa},\qquad \sigma_{\rm SiGe}=-0.9\ {\rm GPa}.
\end{equation}
The force per width in the silicon is $0.9\times10^9\times40\times10^{-9}=36$ N/m, and that in the SiGe is $-36$ N/m. The stored energy falls from
\begin{equation}
1.8\times10^{11}\times40\times10^{-9}\times(0.01)^2=0.72\ {\rm J/m^2}
\end{equation}
to 0.36 J/m$^2$. A membrane 1 mm wide grows by $0.005\times1$ mm $=5$ $\mu$m.

\paragraph{Comparison with real membranes.} Such membranes can be made by growing SiGe and silicon on a thin silicon layer that rests on an oxide, and then dissolving the oxide. Layers of tens of nanometres and a misfit near one percent are realistic. With a rough full misfit of 0.042 between silicon and germanium, and linear interpolation, $f=0.01$ corresponds to a germanium fraction of $0.01/0.042=0.24$. The measured lattice parameter of the alloy lies slightly below the linear interpolation, so the real fraction is nearer 0.26; we keep 0.24 for the rough estimates below. Real membranes depart from the model in several ways. The following estimates give changes of the silicon strain in percentage points (pp), to be compared with $0.5\%$; the material values are rough.

\begin{itemize}
\item \emph{Unequal moduli.} Part (a) gives $M=181$ GPa for silicon ($C_{11}=166$, $C_{12}=64$ GPa) and 141 GPa for germanium ($C_{11}=129$, $C_{12}=48$ GPa). Interpolation gives 171 GPa for the SiGe. Equation \eqref{eq:general} then yields $0.487\%$, a change of $-0.013$ pp.
\item \emph{Surface stress.} A tensile surface stress $\tau\approx1$ N/m on each face adds a force $2\tau$ per width, which the layers must balance. The strain changes by $-2\tau/(Mh)$, or $-0.014$ pp. The actual sign and size depend on the state of the surfaces, including any oxide.
\item \emph{Second order in the misfit.} Keeping the product dropped before \eqref{eq:coh}, with $\varepsilon_{\rm SiGe}=-\varepsilon_{\rm Si}$, gives $\varepsilon_{\rm Si}=f/(2+f)$, a change of $-0.0025$ pp. Nonlinear elasticity enters at the same order and outweighs this term: with the measured third-order elastic constants of silicon used for both materials, the total second-order change is about $+0.005$ to $+0.007$ pp, opposite in sign but still small.
\item \emph{Temperature.} With expansion coefficients of 2.6 and $5.9\times10^{-6}$ K$^{-1}$ for silicon and germanium, heating by 100 K raises the misfit by $0.24\times3.3\times10^{-6}\times100\approx8\times10^{-5}$. Half of this goes to the silicon: $+0.004$ pp.
\item \emph{Dislocations.} Suppose that misfit dislocations lie 1 $\mu$m apart at each interface, in two crossed sets. Across such a line the crystal is displaced by the Burgers vector, taken as half a face diagonal of the cubic cell, $\frac12a_{\rm Si}[101]$, of length $b=a_{\rm Si}/\sqrt2=0.384$ nm. For a line along $[1\bar10]$, only the component along the in-plane normal $[110]$ relieves misfit, and it is $b_m=a_{\rm Si}/(2\sqrt2)=b/2$. Each line thus removes 0.192 nm of mismatch, so $f$ falls by $0.192/1000$, and the silicon strain changes by $-0.010$ pp. Lines ten times denser would remove ten times as much.
\end{itemize}

The first four effects are each below $3\%$ of the result. The last has no such fixed size, so we ask whether dislocations are favoured in the SiGe as grown.

\paragraph{Is coherence guaranteed?} A pair of lines, one at each SiGe interface, lets the SiGe expand by $b_m=0.192$ nm across the lines. The compressive force per width $Mft$ then does the work
\begin{equation}
W=Mft\,b_m=13.8\ {\rm nJ/m}
\end{equation}
per length of line. For the cost, treat each line as a screw dislocation with Burgers vector $b=0.384$ nm in a material of shear modulus $G=65$ GPa. On a circle of radius $r$ around the line, the displacement along the line grows by $b$ in one turn. The shear strain is therefore $b/(2\pi r)$, and the energy per length is
\begin{equation}
E_{\rm line}=\int_b^t\frac G2\left(\frac{b}{2\pi r}\right)^2 2\pi r\,dr
=\frac{Gb^2}{4\pi}\ln\frac tb=3.5\ {\rm nJ/m}.
\end{equation}
The integral is cut off at $b$, where linear elasticity fails, and at the layer thickness $t$, because the two lines of the pair have opposite Burgers vectors and their strain fields largely cancel at distances beyond their separation $t$. The ratio of gain to cost is $W/(2E_{\rm line})\approx2$. The energy of the core and the true mixed character of the lines are left out, so the ratio is good only as an order of magnitude. For the buried layer it cannot settle on which side of one the true ratio lies. Before the upper silicon is grown, however, the top of the SiGe is free, and a single line at the lower interface is enough. The free surface now limits the strain field at a distance of order $t$, and the same kind of estimate gives a ratio of roughly 3 to 4. Allowing for the mixed character of the line and for its core lowers this to roughly 2 to 3, still above one. Energy alone therefore cannot be relied on to protect the coherent state of this 40 nm layer. The silicon strain of $0.5\%$ therefore presupposes growth and processing in which dislocations have not formed in appreciable number, for instance because the temperature was too low for them to nucleate and spread. The full set of values is in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
misfit: 1.00 %
each Si layer: 20 nm
SiGe layer: 40 nm
total Si: 40 nm; membrane: 80 nm
common biaxial modulus (rough): 180 GPa
substrate thickness: 500 um
Si strain before release: 0.00008 %
Si strain after release: +0.5000 %
SiGe strain after release: -0.5000 %
network Si strain, centre: +0.50000 %
network curvature, centre: -1.5e-07 1/m
SiGe stress before release: -1.80 GPa
Si stress after release: +0.90 GPa
SiGe stress after release: -0.90 GPa
force per width in Si: +36.0 N/m
force per width in SiGe: -36.0 N/m
stored energy before release: 0.720 J/m^2
stored energy after release: 0.360 J/m^2
growth of a 1 mm width: 5.00 um
edge reach (1 % deviation): 80 nm
15/50/15 nm, half-stiff SiGe, formula: 0.4545 %
same stack, network: 0.4545 %
10/40/30 nm, SiGe centre offset: -10 nm
10/40/30 nm, curvature formula: -9.3750e+04 1/m
10/40/30 nm, curvature network: -9.3294e+04 1/m
10/40/30 nm, bend radius: 10.7 um
10/40/30 nm, bottom face strain: +0.875 %
10/40/30 nm, top face strain: +0.125 %
Si C11, C12 (rough): 166, 64 GPa
Ge C11, C12 (rough): 129, 48 GPa
biaxial modulus Si: 180.7 GPa
biaxial modulus Ge: 141.3 GPa
Ge fraction from misfit: 0.24
biaxial modulus SiGe: 171.3 GPa
Si strain with these moduli: 0.4867 %
Changes of Si strain, in percentage points:
  unequal moduli: -0.0133
  second order in misfit: -0.0025
  surface stress 1 N/m: -0.0139
  heating by 100 K: +0.0039
  dislocations 1 um apart: -0.0096
expansion Si, Ge: 2.6, 5.9 1e-6/K
Burgers vector: 0.384 nm
its misfit-relieving part: 0.192 nm
shear modulus (rough): 65 GPa
energy of one dislocation line: 3.54 nJ/m
work gained by a line pair: 13.83 nJ/m
work / energy of the pair: 1.95
\end{verbatim}
